\section*{Inverse Edelstein Length of a Single Dirac Contour}

A spin-pumping measurement on a topological surface yields a length: the sheet charge current divided by the spin current density that produces it. Without a derived relation between this length and the scattering of the surface electrons, it cannot be converted into a relaxation time, and the choice of time matters. For short-range disorder the lifetime of a surface state is half its transport relaxation time, so inserting the lifetime would predict half the correct current. A second factor of two enters if the spin current is counted where it leaves the source and not where it settles on the surface. Both factors can be traced by starting from the velocity operator and then asking how long the deposited spin survives.

Let the surface lie in the $xy$ plane, with normal $\hat{\mathbf z}$, and let its electrons have charge $-e$, where $e>0$. The Hamiltonian is
\begin{equation}
H=v_F(\boldsymbol\sigma\times\mathbf p)\cdot\hat{\mathbf z}+V(\mathbf r)
 =v_F(\sigma_xp_y-\sigma_yp_x)+V(\mathbf r),
\end{equation}
with $\mathbf p=-i\hbar\nabla$, energies measured from the Dirac point, and a disorder potential $V$ that does not act on spin. The velocity is the rate of change of position. Since $[p_x,x]=-i\hbar$, while $V$ and $p_y$ commute with $x$,
\begin{equation}
v_x=\frac{i}{\hbar}[H,x]=\frac{i}{\hbar}(-v_F\sigma_y)(-i\hbar)=-v_F\sigma_y .
\end{equation}
In the same way $v_y=(i/\hbar)(v_F\sigma_x)(-i\hbar)=v_F\sigma_x$. Because $\hat{\mathbf z}\times\boldsymbol\sigma$ has in-plane components $(-\sigma_y,\sigma_x)$, the two results combine into
\begin{equation}
\mathbf v=v_F\,\hat{\mathbf z}\times\boldsymbol\sigma .
\label{identity}
\end{equation}
Let $\mathbf S$ be the sum of $\langle\boldsymbol\sigma\rangle$ over the electrons, per unit area, so that the angular momentum density is $\hbar\mathbf S/2$. Multiplying \eqref{identity} by $-e$ and summing over electrons gives the sheet current density
\begin{equation}
\mathbf j_c=-e v_F\,\hat{\mathbf z}\times\mathbf S .
\label{current}
\end{equation}
This holds for any state of this Hamiltonian, in or out of equilibrium. It fixes the ratio of current to spin density. It contains no relaxation time, and so cannot by itself give the ratio of current to spin current. That requires a balance between spin supply and spin loss.

Take the Fermi energy $E_F$ above the Dirac point. A cyclic permutation of the triple product gives $(\boldsymbol\sigma\times\mathbf k)\cdot\hat{\mathbf z}=\boldsymbol\sigma\cdot(\mathbf k\times\hat{\mathbf z})$, so the upper-band state at wavevector $\mathbf k$ has its spin along $\mathbf k\times\hat{\mathbf z}$. With $\mathbf k=k(\cos\varphi,\sin\varphi)$,
\begin{equation}
\mathbf s(\varphi)=\hat{\mathbf k}\times\hat{\mathbf z}=(\sin\varphi,-\cos\varphi),\qquad
\mathbf v=v_F\hat{\mathbf z}\times(\hat{\mathbf k}\times\hat{\mathbf z})=v_F\hat{\mathbf k}.
\end{equation}
Each direction of motion on the contour carries one spin direction. Any collision that turns the momentum therefore turns the spin, and this is why a momentum relaxation time will control the spin.

Golden-rule scattering between two such states, separated by an angle $\theta$, contains the squared overlap of their spinors. With the projectors $P=(1+\mathbf s\cdot\boldsymbol\sigma)/2$ and $P'=(1+\mathbf s'\cdot\boldsymbol\sigma)/2$, it is
\begin{equation}
|\langle\mathbf k|\mathbf k'\rangle|^2=\mathrm{Tr}\,PP'=\tfrac12(1+\mathbf s\cdot\mathbf s')=\tfrac12(1+\cos\theta).
\end{equation}
Let $R(\theta)\,d\theta/2\pi$ be the full elastic scattering rate through an angle between $\theta$ and $\theta+d\theta$, overlap included. Isotropy makes $R$ depend on $\theta$ alone, and the absence of skew scattering at this order makes it even. Let $\delta n(\varphi)\,d\varphi/2\pi$ be the excess number of electrons per area in the angular range $d\varphi$. The blocking factors cancel between forward and reverse processes, since $f(1-f')-f'(1-f)=f-f'$, so collisions remove the excess at the rate
\begin{equation}
(L\,\delta n)(\varphi)=\int_0^{2\pi}\frac{d\theta}{2\pi}\,R(\theta)\,[\delta n(\varphi)-\delta n(\varphi+\theta)].
\end{equation}
Acting on $e^{im\varphi}$, this operator returns the same function times a number. The odd part of $e^{im\theta}$ integrates to zero against the even $R$, leaving
\begin{equation}
L\,e^{im\varphi}=\gamma_m e^{im\varphi},\qquad
\gamma_m=\int_0^{2\pi}\frac{d\theta}{2\pi}R(\theta)(1-\cos m\theta).
\end{equation}
The value $\gamma_0=0$ expresses conservation of particle number. The first harmonic decays at the rate that defines the transport relaxation time,
\begin{equation}
\frac1{\tau}\equiv\frac1{\tau_{\rm tr}}=\gamma_1=\int_0^{2\pi}\frac{d\theta}{2\pi}R(\theta)(1-\cos\theta).
\end{equation}
For short-range disorder the angular dependence comes from the overlap alone, $R=R_0(1+\cos\theta)$. The total scattering rate, which is the inverse lifetime, is then $R_0$. The transport rate is the angular average of $R_0(1+\cos\theta)(1-\cos\theta)=R_0\sin^2\theta$, which is $R_0/2$. This is the factor of two between transport time and lifetime: backscattering, the most effective way to relax a current, is forbidden by the opposite spins.

Now let spin enter the contour from above. Let $g(\varphi)\,d\varphi/2\pi$ be the rate per area at which electrons are added in $d\varphi$, negative where they are removed. No net charge enters, so $g$ averages to zero. The rate of spin deposition per area and the associated spin current density are
\begin{equation}
\mathbf J=\int_0^{2\pi}\frac{d\varphi}{2\pi}\,\mathbf s(\varphi)g(\varphi),\qquad \mathbf j_s=e\mathbf J .
\end{equation}
The vector $\mathbf j_s$ points along the spin, not along the flow. The flux of angular momentum is $\hbar\mathbf J/2$, so $\mathbf j_s$ is $2e/\hbar$ times that flux. It is measured in A/m$^2$ and $\mathbf j_c$ in A/m, and their ratio is a length.

In the steady state, with no electric field in the plane, supply equals loss: $g=L\,\delta n$. Multiply by $\mathbf s(\varphi)$ and average over angle. The left side becomes $\mathbf J$. On the right, an even $R$ allows $L$ to be moved onto $\mathbf s$, as a shift of the integration variable shows, and $\mathbf s$ consists of first harmonics, so $L\mathbf s=\mathbf s/\tau$. Therefore
\begin{equation}
\mathbf J=\int_0^{2\pi}\frac{d\varphi}{2\pi}\,(L\mathbf s)\,\delta n=\frac{\mathbf S}{\tau},
\qquad \mathbf S=\mathbf J\tau .
\label{balance}
\end{equation}
Higher harmonics of $g$ distort the distribution but drop out of both $\mathbf S$ and $\mathbf J$. Inserting \eqref{balance} into \eqref{current} gives
\begin{equation}
\mathbf j_c=-e v_F\tau\,\hat{\mathbf z}\times\mathbf J
=-\lambda\,\hat{\mathbf z}\times\mathbf j_s,\qquad
\boxed{\lambda=v_F\tau_{\rm tr}} .
\label{result}
\end{equation}

The sign can be checked on the electrons themselves. Spin deposited along $+y$ adds electrons where $s_y=-\cos\varphi$ is positive, and these move toward $-x$. Their charge is negative, so the current flows toward $+x$. Equation \eqref{result} agrees, because $-\hat{\mathbf z}\times\hat{\mathbf y}=\hat{\mathbf x}$. Below the Dirac point both $\mathbf s$ and $\mathbf v$ reverse at given $\mathbf k$, their relation is unchanged, and the current keeps its sign. Reversing the helicity, that is, the sign of the spin-orbit term in $H$, reverses the current.

The length can also be written in terms of quantities from an ordinary transport measurement. A field $E$ along $x$ exerts the force $-eE$ and changes the occupation at the rate $-eEv_F\cos\varphi\,(-\partial f_0/\partial\varepsilon)$, where $f_0$ is the Fermi function. Integration over energy gives the source $-eEN_Fv_F\cos\varphi$, with the density of states $N_F=k_F/(2\pi\hbar v_F)$ for one state per $\mathbf k$. This is a first harmonic, so $\delta n$ is $\tau$ times the source. Multiplying by $-ev_F\cos\varphi$ and averaging, with $\langle\cos^2\varphi\rangle=1/2$, gives the conductivity $e^2N_Fv_F^2\tau/2$. The density counted from the Dirac point is $n=k_F^2/4\pi$, so the mobility is
\begin{equation}
\mu=\frac{eN_Fv_F^2\tau}{2n}=\frac{e v_F\tau}{\hbar k_F},
\qquad\text{hence}\qquad \lambda=\frac{\hbar k_F\mu}{e}.
\label{mobility}
\end{equation}
The inverse Edelstein length is the transport mean free path. The mobility must be that of the same contour, with the disorder present in the spin experiment, including any that the contact adds, but without loss of electrons into the contact.

Consider round parameters in the rough regime of a Bi$_2$Se$_3$-type surface: $v_F=5\times10^5$ m/s, $E_F=0.15$ eV and $\mu=500$ cm$^2$/Vs, which is $0.05$ m$^2$/Vs. The linear dispersion gives $k_F=0.456$ nm$^{-1}$ and $n=1.65\times10^{12}$ cm$^{-2}$. Substituting $\hbar k_F=E_F/v_F$ in \eqref{mobility},
\begin{equation}
\tau=\frac{\mu E_F}{e v_F^2}
=\frac{0.05\times0.15}{(5\times10^5)^2}\ \text{s}=30\ \text{fs},\qquad
\lambda=(5\times10^5)(30\times10^{-15})\ \text{m}=15\ \text{nm}.
\end{equation}
A deposited spin current of 10 A/cm$^2$, or $10^5$ A/m$^2$, produces $j_c=15\times10^{-9}\times10^5=1.5\times10^{-3}$ A/m. A strip 1 mm wide then carries 1.5 $\mu$A when short-circuited, so that no in-plane field builds up. The steady spin density $j_s\tau/e$ is $1.9\times10^6$ cm$^{-2}$, about one millionth of the electron density, which justifies linear response.

The kinetic step was tested by solving the collision equation on a discretized contour, with spinor overlaps taken from diagonalization of $H$. The disorder had a finite range, with $R\propto\tfrac12(1+\cos\theta)e^{-2(1-\cos\theta)}$ scaled to $\tau=30$ fs, and the injection was $s_y+0.4\sin2\varphi+0.3\cos3\varphi$. The solution gave $\lambda=15.000$ nm despite the extra harmonics. The same operator driven by an electric field returned 500.00 cm$^2$/Vs, which confirms that one relaxation time serves both experiments. Both values are in the numerical output below.

A contact that supplies spin can also take electrons back. Let each excess electron escape at the rate $1/\tau_{\rm esc}$. The balance becomes $g=L\,\delta n+\delta n/\tau_{\rm esc}$, and its projection on $\mathbf s$ is
\begin{equation}
\mathbf J_{\rm gross}=\mathbf S\left(\frac1\tau+\frac1{\tau_{\rm esc}}\right),\qquad
\mathbf J_{\rm net}=\mathbf J_{\rm gross}-\frac{\mathbf S}{\tau_{\rm esc}}=\frac{\mathbf S}{\tau}.
\end{equation}
Per net deposited spin the length is still $v_F\tau$. Per gross deposited spin it is $v_F/(1/\tau+1/\tau_{\rm esc})$. For $\tau_{\rm esc}=20$ fs the combined time is $1/(1/30+1/20)=12$ fs and the gross length is 6 nm. The surface and its disorder are the same in both statements; what differs is which spin current is placed in the denominator.

The spin lost by the source is a third quantity. Let the source hold a spin accumulation described by the occupation matrix $\rho=a\,\mathbf p\cdot\boldsymbol\sigma$, where $\mathbf p$ is now an in-plane unit vector, and let electrons tunnel weakly, without spin flip, into the surface state with spin $\mathbf s$. Only the spinor component selected by $P$ can leave. If its occupation decays at the rate $\Gamma$, its amplitude decays at $\Gamma/2$, so $\dot\rho=-(\Gamma/2)(P\rho+\rho P)$. An accompanying level shift turns the source spin along $\mathbf s\times\mathbf p$, which averages to zero around the contour. Using $(\mathbf s\cdot\boldsymbol\sigma)(\mathbf p\cdot\boldsymbol\sigma)+(\mathbf p\cdot\boldsymbol\sigma)(\mathbf s\cdot\boldsymbol\sigma)=2\,\mathbf s\cdot\mathbf p$,
\begin{equation}
P\rho+\rho P=a(\mathbf p\cdot\boldsymbol\sigma+\mathbf s\cdot\mathbf p),\qquad
-\mathrm{Tr}\,\boldsymbol\sigma\dot\rho=\frac{\Gamma a}{2}\,2\mathbf p=\Gamma a\,\mathbf p .
\end{equation}
The surface state meanwhile gains electrons at the rate $\Gamma\,\mathrm{Tr}P\rho=\Gamma a\,\mathbf p\cdot\mathbf s$, each with spin $\mathbf s$. Since $\langle s_is_j\rangle=\delta_{ij}/2$ around the contour, the average spin received is
\begin{equation}
\Gamma a\,\langle(\mathbf p\cdot\mathbf s)\,\mathbf s\rangle=\tfrac12\Gamma a\,\mathbf p .
\end{equation}
The surface keeps half of what the source loses. The other half arrives transverse to $\mathbf s$, as coherence between the upper and lower bands, and the spin-orbit field turns it away: it acts as a torque and does not build up a population. An exact time evolution of a spin-polarized reservoir of 201 levels, coupled to a surface state at four contour directions, gave a received fraction of 0.5000. Referred to the spin lost by the source, the length is therefore $v_F\tau/2$, or 7.5 nm here. This applies to weak tunnelling with $\tau_{\rm esc}\gg\tau$. When electrons do return, they carry their full spin $\mathbf s$ back, so the net loss of the source is $2\mathbf J_{\rm gross}-\mathbf S/\tau_{\rm esc}=\mathbf S(2/\tau+1/\tau_{\rm esc})$. The length per net spin lost is then $v_F/(2/\tau+1/\tau_{\rm esc})$, or 4.3 nm for $\tau_{\rm esc}=20$ fs. Both lengths referred to the source, 7.5 and 4.3 nm, are leading-order values for a broadening small compared with $E_F$. At the present parameters, tunnelling into the broadened tails of the surface states also contributes to the source's loss. For short-range disorder and a linear band cut off between 0.3 and 1 eV, the correction ranges from almost nothing to a reduction of about 40 percent for either length. It depends on the cutoff and on whether the broadening, the disorder strength or the mobility is held fixed, so the two values are estimates only.

Treating the contour as a set of populations requires the band splitting at the contour, $2E_F=300$ meV, to be large compared with the level broadening. Here $\hbar/\tau=22$ meV. The broadening is set by the lifetime, which for short-range disorder is $\tau/2$, so scattering contributes $2\hbar/\tau=44$ meV; escape, where present, adds $\hbar/\tau_{\rm esc}=33$ meV. Disorder of finite range gives a shorter lifetime at the same $\tau$. For the disorder used in the kinetic test above it is $\tau/4.9$, and the broadening is 107 meV, about a third of the splitting. That test therefore checks the solution of the collision equation, not the separation of the bands. The product $k_F\lambda$ is 6.8. Suppose the transverse spin also decays in a time $\tau$ while it precesses at $\omega=2E_F/\hbar$. Its surviving component along the original direction is then smaller than without precession by the factor $1/(1+\omega^2\tau^2)$. With $\omega\tau=300/22\approx14$ this is about half a percent. That figure counts only precession on the contour and is not the full error of the population picture. Terms from the broadened tails of the two bands are larger and depend on the band cutoff. For short-range disorder at a fixed broadening of 44 meV and a cutoff between 0.3 and 1 eV, the Kubo conductivity with ladder corrections lies 8 to 15 percent below the Boltzmann value. The estimate fails close to the Dirac point, where the splitting closes.

Real bands are not perfectly linear. A term $p^2/2m$ in $H$ adds $\mathbf p/m$ to the velocity, and the operator identity \eqref{identity} no longer holds. The term is independent of spin, however, so the states keep their spins and the upper-band contour stays circular. On it $\mathbf v=v_g\hat{\mathbf k}=v_g\,\hat{\mathbf z}\times\mathbf s$, with group velocity $v_g=v_F+\hbar k_F/m$, and the kinetic argument goes through with $v_g$ in place of $v_F$:
\begin{equation}
\lambda=v_g\tau .
\end{equation}
With $m=0.30\,m_e$, at the same $E_F$ and $\tau$, the wavevector falls to 0.395 nm$^{-1}$, $v_g$ is 1.31 times the Dirac coefficient, and $\lambda$ rises from 15 to about 20 nm. The quadratic model also crosses $E_F$ at 3.0 nm$^{-1}$, where its lower band has turned upward. That crossing lies outside the range in which the expansion describes the surface, and it is left out here. The theorem survives if "Fermi velocity" means the slope of the band at the Fermi level. The form $\lambda=\hbar k_F\mu/e$ survives too, since replacing $v_F$ by $v_g$ in $N_F$ and in the conductivity gives $\mu=ev_g\tau/\hbar k_F$.

Hexagonal warping, a term $w(k_x^3-3k_xk_y^2)\sigma_z$, breaks isotropy and tilts the spins out of the plane. For $w=0.10$ eV nm$^3$ the largest $|\langle\sigma_z\rangle|$ is 0.06. With one common $\tau$ and deposition proportional to $s_y$, the length rises by 0.6 percent; with short-range scattering on the warped contour at fixed disorder strength it rises by 1.0 percent. These values are small because $E_F$ is low. For $w=0.128$ eV nm$^3$ and $E_F=0.3$ eV the same two changes are 13 and 22 percent, and higher harmonics of the injection no longer drop out. The form $\hbar k_F\mu/e$, with $k_F=\sqrt{4\pi n}$ and the mobility of the warped contour, still holds there to about 1.5 percent.

At finite temperature the deposited spin is spread over energy. If deposition follows the density of states, proportional to $|E|$, and the thermal window $-\partial f_0/\partial E$, then
\begin{equation}
\lambda(T)=v_F\,\frac{\int dE\,(-\partial f_0/\partial E)\,|E|\,\tau(E)}{\int dE\,(-\partial f_0/\partial E)\,|E|}.
\end{equation}
At 300 K, with the chemical potential held at 0.15 eV, a time growing as $|E|$ raises $\lambda$ by 10 percent above $v_F\tau(E_F)$. A time falling as $1/|E|$ lowers it by 0.1 percent, because $|E|\tau$ is then constant and only the small thermal change in the mean of $|E|$ remains.

The chosen velocity is of the right rough size for Bi$_2$Se$_3$-type surfaces, and the mobility is an assumed value, meant for a surface separated from the metal by a barrier. Inverse Edelstein lengths reported for surfaces under metallic contacts range from small fractions of a nanometre to a few nanometres, well below 15 nm. The assumption most exposed in such devices is that electrons stay on the surface long enough to scatter there: escape in 20 fs already reduces the length per gross deposited spin from 15 to 6 nm. A length of 1 nm at this velocity would need a total time of 2 fs. The corresponding broadening, about 330 meV or more, exceeds the band splitting, so the single-contour picture could not be used to interpret it. Bulk conduction, shunting by the metal and spin reaching the opposite surface, whose helicity is reversed, also alter the measured signal and are not sized here. There is also a limit in the model itself: it treats $\boldsymbol\sigma$ as the physical spin. In real Bi$_2$Se$_3$-type surfaces spin-orbit coupling mixes orbitals, and each state carries only a fraction $\eta<1$ of a full spin. If the denominator counts the physical spin held by the deposited electrons, the length becomes $v_F\tau_{\rm tr}/\eta$. A measured length therefore gives $\tau_{\rm tr}$ through \eqref{result} when one well-resolved contour carries the current, its states are fully spin-polarized (or $\eta$ is known and corrected for), and the spin current in the denominator is the net spin deposited on it.

\section*{Computed results}
\begin{verbatim}
Fermi velocity: 5e+05 m/s
Fermi energy above Dirac point: 0.150 eV
Mobility (input): 500 cm2/Vs
Fermi wavevector: 0.4558 1/nm
Electron density of contour: 1.653e+12 1/cm2
Transport time: 30.00 fs
Inverse Edelstein length v_F*tau: 15.000 nm
Same length from collision operator: 15.000 nm
Mobility from collision operator: 500.00 cm2/Vs
Short-range disorder, tau_tr/lifetime: 2.0000
Deposited spin current density: 10.0 A/cm2
Steady spin density S: 1.872e+06 1/cm2
S / electron density: 1.13e-06
Sheet charge current density: 1.500e-03 A/m
Strip width: 1.0 mm
Short-circuit current in strip: 1.500 uA
Spin received / spin lost by source: 0.5000
Length referred to source spin loss: 7.50 nm
Escape time to contact (input): 20.0 fs
Length per gross deposited spin: 6.000 nm
Length per net deposited spin: 15.000 nm
Curvature mass (input): 0.30 m_e
Curved band, Fermi wavevector: 0.3954 1/nm
Curved band, group velocity / v_F: 1.3052
Curved band, length at same tau: 19.58 nm
Warping coefficient (input): 0.10 eV nm3
Warping, largest out-of-plane <sigma_z>: 0.0627
Warping, change of length at same tau: 0.592 %
Temperature: 300 K, kT = 25.85 meV
Thermal factor if tau ~ |E|: 1.0966
Thermal factor if tau ~ 1/|E|: 0.9990
Broadening hbar/tau: 21.94 meV
Broadening hbar/tau_esc: 32.91 meV
Band splitting at contour 2*E_F: 300.0 meV
k_F times mean free path: 6.84
\end{verbatim}
